# Elastic and Inelastic Resonance Fluorescence of a Two-Level Emitter: verification in Python

```python
"""Elastic and inelastic resonance fluorescence of a driven two-level emitter.

Result under test, in units of the intensity of a fully excited emitter:
  total = s/(2(1+s)), elastic = s/(2(1+s)^2), elastic fraction = 1/(1+s),
  and the elastic part is largest, 1/8, at s = 1.
Symbols: s = (rabi^2/2)/(detuning^2 + Gamma^2/4), rabi = dipole * field amplitude,
detuning = laser minus transition frequency, Gamma = spontaneous decay rate.
With pure dephasing the coherence decays at g = Gamma/2 + dephasing, and
  s = rabi^2 g/(Gamma (detuning^2 + g^2)), fraction = Gamma/(2 g (1+s)).
The master equation is solved numerically in units Gamma = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

LOWER = np.array([[0, 1], [0, 0]], dtype=complex)  # basis order: ground, excited
RAISE = LOWER.conj().T
SIGMA_Z = np.diag([-1.0, 1.0]).astype(complex)
ONE = np.eye(2)
TRACE_ROW = ONE.reshape(-1).astype(complex)


def liouvillian(rabi, detuning, dephasing=0.0):
    """Generator of the master equation for row-stacked density matrices."""
    ham = -detuning * RAISE @ LOWER + 0.5 * rabi * (RAISE + LOWER)
    gen = -1j * (np.kron(ham, ONE) - np.kron(ONE, ham.T))
    for jump in (LOWER, np.sqrt(dephasing / 2) * SIGMA_Z):
        number = jump.conj().T @ jump
        gen += np.kron(jump, jump.conj())
        gen -= 0.5 * (np.kron(number, ONE) + np.kron(ONE, number.T))
    return gen


def steady_state(gen):
    system = gen.copy()
    system[0] = TRACE_ROW
    return np.linalg.solve(system, np.array([1, 0, 0, 0], dtype=complex)).reshape(2, 2)


def intensities(rabi, detuning, dephasing=0.0):
    """Total and elastic intensity from the numerical steady state."""
    rho = steady_state(liouvillian(rabi, detuning, dephasing))
    total = np.trace(RAISE @ LOWER @ rho).real
    return total, abs(np.trace(LOWER @ rho)) ** 2


def saturation(rabi, detuning, dephasing=0.0):
    g = 0.5 + dephasing
    return rabi**2 * g / (detuning**2 + g**2)


def inelastic_area(rabi, detuning):
    """Frequency integral of the spectrum of the decaying correlation."""
    gen = liouvillian(rabi, detuning)
    rho = steady_state(gen)
    start = rho @ RAISE
    start = (start - np.trace(start) * rho).reshape(-1)
    # Shifting the zero eigenvalue leaves the action on traceless matrices unchanged.
    regular = gen - np.outer(rho.reshape(-1), TRACE_ROW)

    def integrand(angle):
        nu = np.tan(angle)
        evolved = np.linalg.solve(-(regular + 1j * nu * np.eye(4)), start)
        density = np.trace(LOWER @ evolved.reshape(2, 2)).real / np.pi
        return density / np.cos(angle) ** 2

    edge = np.pi / 2 - 1e-6
    return quad(integrand, -edge, edge, limit=300, epsabs=1e-9, epsrel=1e-8)[0]


def best_drive(detuning, dephasing=0.0):
    """Rabi frequency with the largest elastic intensity, found numerically."""
    found = minimize_scalar(
        lambda x: -intensities(np.exp(x), detuning, dephasing)[1],
        bounds=(np.log(0.01), np.log(100)), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


# Steady state, long-delay correlation and area of the inelastic spectrum.
cases = [(0.3, 0.0), (1.0, 0.7), (2.5, -1.2), (4.0, 0.4)]
spectrum_rows = []
for rabi, detuning in cases:
    s = saturation(rabi, detuning)
    total, elastic = intensities(rabi, detuning)
    assert np.isclose(total, s / (2 * (1 + s)), rtol=1e-10)
    assert np.isclose(elastic, s / (2 * (1 + s) ** 2), rtol=1e-10)
    assert np.isclose(elastic / total, 1 / (1 + s), rtol=1e-10)
    gen = liouvillian(rabi, detuning)
    rho = steady_state(gen)
    late = expm(60 * gen) @ (rho @ RAISE).reshape(-1)
    late_correlation = np.trace(LOWER @ late.reshape(2, 2))
    assert abs(late_correlation - s / (2 * (1 + s) ** 2)) < 1e-9
    area = inelastic_area(rabi, detuning)
    assert abs(area - s**2 / (2 * (1 + s) ** 2)) < 1e-6
    spectrum_rows.append((rabi, detuning, s, late_correlation.real, area))

# Maximum against drive strength, with and without detuning and dephasing.
for detuning, dephasing in [(0, 0), (1, 0), (-2.3, 0), (0, 0.5), (0.8, 1.5)]:
    rabi, peak = best_drive(detuning, dephasing)
    assert abs(saturation(rabi, detuning, dephasing) - 1) < 1e-5
    assert abs(peak - 1 / (16 * (0.5 + dephasing))) < 1e-9

# Elastic fraction with pure dephasing.
for rabi, detuning, dephasing in [(0.2, 0, 0.5), (1.3, 0.6, 0.2), (3, -1, 2)]:
    total, elastic = intensities(rabi, detuning, dephasing)
    s = saturation(rabi, detuning, dephasing)
    assert np.isclose(elastic / total, 1 / (2 * (0.5 + dephasing) * (1 + s)), rtol=1e-10)

# Detuning scan at fixed drive: two maxima for strong drive, one for weak drive.
strong_s0, weak_s0 = 5.0, 0.5
strong_rabi, weak_rabi = np.sqrt(strong_s0 / 2), np.sqrt(weak_s0 / 2)
scan = minimize_scalar(lambda x: -intensities(strong_rabi, x)[1],
                       bounds=(0, 5), method="bounded", options={"xatol": 1e-9})
assert abs(scan.x - 0.5 * np.sqrt(strong_s0 - 1)) < 1e-5
grid = np.linspace(-4, 4, 401)
counts = []
for rabi in (strong_rabi, weak_rabi):
    y = np.array([intensities(rabi, x)[1] for x in grid])
    inside = (y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])
    counts.append(int(inside.sum()))
    if rabi == weak_rabi:
        assert abs(grid[np.argmax(y)]) < 1e-9
        weak_peak = y.max()
assert counts == [2, 1]

# Physical scale in atomic units; decay rate from an explicit sum over vacuum modes.
light_speed = 1 / const.fine_structure
omega, dipole = 0.1, 1.0
gamma = 4 * omega**3 * dipole**2 / (3 * light_speed**3)
direction = np.array([1.0, 2.0, -2.0]) / 3
nodes, weights = np.polynomial.legendre.leggauss(12)
angular = 0.0
for cosine, weight in zip(nodes, weights):
    sine = np.sqrt(1 - cosine**2)
    for phi in 2 * np.pi * np.arange(16) / 16:
        pol1 = np.array([cosine * np.cos(phi), cosine * np.sin(phi), -sine])
        pol2 = np.array([-np.sin(phi), np.cos(phi), 0])
        strength = (pol1 @ direction) ** 2 + (pol2 @ direction) ** 2
        angular += weight * 2 * np.pi / 16 * strength
mode_density = omega**2 / ((2 * np.pi) ** 3 * light_speed**3)
golden_rule = 2 * np.pi * mode_density * 2 * np.pi * omega * dipole**2 * angular
assert np.isclose(golden_rule, gamma, rtol=1e-10)

rabi_best, elastic_best = best_drive(0.0)
field = rabi_best * gamma / dipole
incident = light_speed * field**2 / (8 * np.pi)
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
field_unit = const.physical_constants["atomic unit of electric field"][0]
rate_unit = hartree / const.hbar
incident_si = incident * hartree * rate_unit / bohr**2
assert np.isclose(incident_si, const.epsilon_0 * const.c * (field * field_unit) ** 2 / 2,
                  rtol=1e-7)
power = omega * gamma * elastic_best

print("Model emitter, resonant drive")
print(f"transition frequency = {omega:.3f} a.u.")
print(f"transition dipole = {dipole:.3f} a.u.")
print(f"speed of light = {light_speed:.3f} a.u.")
print(f"decay rate Gamma = {gamma:.4e} a.u. = {gamma * rate_unit:.4e} 1/s")
print(f"best Rabi frequency / Gamma = {rabi_best:.4f} (dimensionless)")
print(f"best Rabi frequency = {rabi_best * gamma:.4e} a.u.")
print(f"s at the elastic maximum = {saturation(rabi_best, 0):.4f} (dimensionless)")
print(f"field amplitude = {field:.4e} a.u.")
print(f"incident intensity = {incident:.4e} a.u. = {incident_si:.3f} W/m^2")
print(f"largest elastic intensity = {elastic_best:.5f} (fully excited emitter = 1)")
print(f"largest elastic power = {power:.4e} a.u. = {power * hartree * rate_unit:.4e} W")
print("Resonant table: s, total, elastic, inelastic, elastic fraction (dimensionless)")
for s in (0.1, 0.5, 1.0, 2.0, 5.0, 10.0):
    total, elastic = intensities(np.sqrt(s / 2), 0.0)
    print(f"{s:5.1f} {total:.5f} {elastic:.5f} {total - elastic:.5f} {elastic / total:.5f}")
print("Spectrum: Rabi/Gamma, detuning/Gamma, s, late correlation, inelastic area")
for row in spectrum_rows:
    print("{:.2f} {:.2f} {:.5f} {:.6f} {:.6f}".format(*row))
rabi_off, peak_off = best_drive(1.0)
print(f"detuning Gamma: best Rabi / Gamma = {rabi_off:.4f} (dimensionless)")
print(f"detuning Gamma: largest elastic intensity = {peak_off:.5f} (dimensionless)")
print(f"detuning Gamma: incident intensity / resonant = {(rabi_off / rabi_best)**2:.4f}")
print(f"scan with resonant s = {strong_s0:.1f}: number of maxima = {counts[0]}")
print(f"their detuning / Gamma = +/- {scan.x:.4f} (dimensionless)")
print(f"elastic intensity there = {-scan.fun:.5f} (dimensionless)")
print(f"elastic intensity at resonance = {intensities(strong_rabi, 0)[1]:.5f} (dimensionless)")
print(f"scan with resonant s = {weak_s0:.1f}: number of maxima = {counts[1]}")
print(f"elastic intensity at that maximum = {weak_peak:.5f} (dimensionless)")
dephasing = 0.5
rabi_deph, peak_deph = best_drive(0.0, dephasing)
total_deph, elastic_deph = intensities(rabi_deph, 0.0, dephasing)
print(f"pure dephasing rate / Gamma = {dephasing:.2f} (dimensionless)")
print(f"dephased: best Rabi / Gamma = {rabi_deph:.4f} (dimensionless)")
print(f"dephased: s at the maximum = {saturation(rabi_deph, 0, dephasing):.4f}")
print(f"dephased: largest elastic intensity = {peak_deph:.5f} (dimensionless)")
print(f"dephased: elastic fraction there = {elastic_deph / total_deph:.5f} (dimensionless)")
print("finished without a failed check")
```

Output:

```
Model emitter, resonant drive
transition frequency = 0.100 a.u.
transition dipole = 1.000 a.u.
speed of light = 137.036 a.u.
decay rate Gamma = 5.1813e-10 a.u. = 2.1420e+07 1/s
best Rabi frequency / Gamma = 0.7071 (dimensionless)
best Rabi frequency = 3.6637e-10 a.u.
s at the elastic maximum = 1.0000 (dimensionless)
field amplitude = 3.6637e-10 a.u.
incident intensity = 7.3187e-19 a.u. = 47.106 W/m^2
largest elastic intensity = 0.12500 (fully excited emitter = 1)
largest elastic power = 6.4766e-12 a.u. = 1.1673e-12 W
Resonant table: s, total, elastic, inelastic, elastic fraction (dimensionless)
  0.1 0.04545 0.04132 0.00413 0.90909
  0.5 0.16667 0.11111 0.05556 0.66667
  1.0 0.25000 0.12500 0.12500 0.50000
  2.0 0.33333 0.11111 0.22222 0.33333
  5.0 0.41667 0.06944 0.34722 0.16667
 10.0 0.45455 0.04132 0.41322 0.09091
Spectrum: Rabi/Gamma, detuning/Gamma, s, late correlation, inelastic area
0.30 0.00 0.18000 0.064637 0.011635
1.00 0.70 0.67568 0.120317 0.081296
2.50 -1.20 1.84911 0.113897 0.210609
4.00 0.40 19.51220 0.023187 0.452437
detuning Gamma: best Rabi / Gamma = 1.5811 (dimensionless)
detuning Gamma: largest elastic intensity = 0.12500 (dimensionless)
detuning Gamma: incident intensity / resonant = 5.0000
scan with resonant s = 5.0: number of maxima = 2
their detuning / Gamma = +/- 1.0000 (dimensionless)
elastic intensity there = 0.12500 (dimensionless)
elastic intensity at resonance = 0.06944 (dimensionless)
scan with resonant s = 0.5: number of maxima = 1
elastic intensity at that maximum = 0.11111 (dimensionless)
pure dephasing rate / Gamma = 0.50 (dimensionless)
dephased: best Rabi / Gamma = 1.0000 (dimensionless)
dephased: s at the maximum = 1.0000
dephased: largest elastic intensity = 0.06250 (dimensionless)
dephased: elastic fraction there = 0.25000 (dimensionless)
finished without a failed check
```
